# Does the quasiparticle mass reduce the Drude weight of a Fermi liquid?: verification in Python

```python
"""
RESULT UNDER TEST
A Galilean-invariant Fermi liquid has Drude weight D = pi*n/m, because
m*/(1+F1/3) = m. A lattice or phonons remove this protection.
Symbols: n density, m bare mass, m* quasiparticle mass, F1 Landau parameter
(l=1), D weight of delta(omega) in the real conductivity, lambda phonon
coupling, omega0 Einstein phonon frequency. Hartree atomic units, m = 1;
phonon energies are in units of omega0.
Models: (1) 3D spinless fermions in the uniform Hartree-Fock state, which is
stationary but unstable to a density wave at finite wavevector (1+Fl/(2l+1) > 0
covers only wavevector zero); (2) three fermions on a ring, diagonalized in
plane waves; (3) electrons with Einstein phonons.
"""
from itertools import combinations
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import eval_legendre

# ---------- 1. Three-dimensional Galilean-invariant liquid, k_F = 1 ----------
SHELLS = ((-50.0, 2.0), (50.0, 4.5))   # (integrated strength, radius)
nodes, weights = np.polynomial.legendre.leggauss(24)
radius, radius_weight = (nodes + 1) / 2, weights / 2


def interaction(q):
    return sum(v * np.sinc(q * r / np.pi) for v, r in SHELLS)


def exchange(k):
    """Exchange self-energy by integration over the filled Fermi sphere."""
    k = np.asarray(k, float)[..., None, None]
    q, c = radius[:, None], nodes[None, :]
    distance = np.sqrt(np.maximum(k**2 + q**2 - 2 * k * q * c, 0))
    measure = (radius_weight * radius**2)[:, None] * weights[None, :]
    return -np.sum(measure * interaction(distance), axis=(-2, -1)) / (4*np.pi**2)


def band(k):
    return np.asarray(k)**2 / 2 + exchange(k)


step = 1e-3
velocity = float(band(1 + step) - band(1 - step)) / (2 * step)
mass = 1 / velocity
density = 1 / (6 * np.pi**2)
states_at_fermi = mass / (2 * np.pi**2)
angle, angle_weight = np.polynomial.legendre.leggauss(60)
landau_f = interaction(0.0) - interaction(np.sqrt(2 - 2 * angle))
F = [(2*l + 1) / 2 * states_at_fermi
     * np.sum(angle_weight * eval_legendre(l, angle) * landau_f)
     for l in range(9)]
stability = [1 + F[l] / (2*l + 1) for l in range(9)]
assert abs(mass / (1 + F[1] / 3) - 1) < 1e-5
assert mass > 1.2                      # the mass change is not negligible
assert min(stability) > 0
assert np.all(np.diff(band(np.linspace(0, 4, 81))) > 0)

# Energy cost of a rigid shift of the Fermi sphere, split into two parts.
shift = 0.01
r, c = radius[:, None], nodes[None, :]
volume = (radius_weight * radius**2)[:, None] * weights / (4 * np.pi**2)
shifted = np.sqrt(r**2 + shift**2 + 2 * r * shift * c)
original = r + 0 * c
unit = density * shift**2 / 2
quasi_cost = np.sum(volume * (band(shifted) - band(original))) / unit
# Expanding the double sum of -V/2 over (shifted - original) occupations
# leaves minus the change of the exchange self-energy summed over the sphere.
backflow_cost = -np.sum(volume * (exchange(shifted) - exchange(original))) / unit
assert abs(quasi_cost - 1 / mass) < 1e-3
assert abs(backflow_cost - F[1] / (3 * mass)) < 1e-3

drude = np.pi * density * (1 + F[1] / 3) / mass
drude_naive = np.pi * density / mass
hartree_ev = physical_constants["Hartree energy in eV"][0]
plasma = np.sqrt(4 * drude) * hartree_ev
plasma_naive = np.sqrt(4 * drude_naive) * hartree_ev

# ---------- 2. Three interacting fermions on a ring ----------
LENGTH, WELLS, PARTICLES = 10.0, 5, 3
REPULSION, RANGE, LATTICE = 4.0, 1.0, 2.0
dk = 2 * np.pi / LENGTH


def ring(cutoff, repulsion, lattice, residue=0):
    """Hamiltonian and total momentum in one crystal-momentum sector."""
    modes = range(-cutoff, cutoff + 1)
    basis = [s for s in combinations(modes, PARTICLES)
             if sum(s) % WELLS == residue]
    index = {s: i for i, s in enumerate(basis)}
    momenta = dk * np.array(basis, float)
    h = np.diag(np.sum(momenta**2, axis=1) / 2)

    def pair(d):                        # Gaussian repulsion in real space
        return (repulsion * RANGE * np.sqrt(2 * np.pi) / LENGTH
                * np.exp(-(d * dk * RANGE)**2 / 2))

    for col, s in enumerate(basis):
        for i, j in combinations(range(PARTICLES), 2):
            a, b = s[i], s[j]
            rest = [x for x in s if x not in (a, b)]
            for p in modes:
                q = a + b - p
                if p >= q or abs(q) > cutoff or p in rest or q in rest:
                    continue
                new = tuple(sorted(rest + [p, q]))
                sign = (-1)**(i + j + new.index(p) + new.index(q))
                h[index[new], col] += sign * (pair(p - a) - pair(p - b))
        for i, a in enumerate(s):       # potential lattice*cos(G*x)
            rest = [x for x in s if x != a]
            for p in (a - WELLS, a + WELLS):
                if abs(p) <= cutoff and p not in rest:
                    new = tuple(sorted(rest + [p]))
                    sign = (-1)**(i + new.index(p))
                    h[index[new], col] += sign * lattice / 2
    return h, momenta.sum(axis=1)


def curvature(h, total_momentum, twist=3e-3):
    def ground(phi):
        extra = phi * total_momentum + PARTICLES * phi**2 / 2
        return np.linalg.eigvalsh(h + np.diag(extra))[0]
    return (ground(twist) + ground(-twist) - 2 * ground(0)) / twist**2


def excited_sum(h, total_momentum):
    energy, vector = np.linalg.eigh(h)
    element = vector[:, 1:].T @ (total_momentum * vector[:, 0])
    return 2 * np.sum(element**2 / (energy[1:] - energy[0]))


ring_result = {}
for name, g, u in (("free, no lattice", 0.0, 0.0),
                   ("interacting, no lattice", REPULSION, 0.0),
                   ("free, lattice", 0.0, LATTICE),
                   ("interacting, lattice", REPULSION, LATTICE)):
    h, p = ring(11, g, u)
    stiffness, lost = curvature(h, p), excited_sum(h, p)
    assert abs(stiffness - (PARTICLES - lost)) < 1e-4
    ground_energy = np.linalg.eigvalsh(h)[0]
    for residue in range(1, WELLS):
        other = ring(9, g, u, residue)[0]
        assert np.linalg.eigvalsh(other)[0] > ground_energy + 1e-3
    ring_result[name] = (ground_energy, stiffness / PARTICLES, lost / PARTICLES)
assert abs(ring_result["interacting, no lattice"][1] - 1) < 1e-5
assert (ring_result["interacting, no lattice"][0]
        > ring_result["free, no lattice"][0] + 0.1)
assert ring_result["free, lattice"][1] < 0.99
assert abs(ring_result["interacting, lattice"][1]
           - ring_result["free, lattice"][1]) > 1e-3
larger = curvature(*ring(13, REPULSION, LATTICE)) / PARTICLES
assert abs(larger - ring_result["interacting, lattice"][1]) < 1e-3

# ---------- 3. Einstein phonons, omega0 = 1 ----------
t, tw = np.polynomial.legendre.leggauss(60)
t, tw = (t + 1) / 2, tw / 2
unit_x, unit_w = t**2 * (3 - 2*t), tw * 6 * t * (1 - t)  # dense at both ends


def phonon_sigma(energy, coupling):
    z = np.asarray(energy) + 1e-14j
    return coupling / 2 * (np.log(1 - z) - np.log(1 + z))


def response(w, coupling):
    """Dimensionless integral I; conductivity = i*n*I/(m*w)."""
    cuts = sorted({-w, 0.0, *[x for x in (-1.0, 1.0 - w) if -w < x < 0]})
    total = 0j
    for low, high in zip(cuts[:-1], cuts[1:]):
        e = low + (high - low) * unit_x
        denominator = (w - phonon_sigma(e + w, coupling)
                       + np.conj(phonon_sigma(e, coupling)))
        total += (high - low) * np.sum(unit_w / denominator)
    return total


def sideband_fraction(coupling):
    total = 0.0
    for low, high in ((0.0, 0.5), (0.5, 1.0)):
        for x, weight in zip(unit_x, unit_w):
            u = low + (high - low) * x          # u = omega0/omega
            w = 1 / u
            real_sigma = -response(w, coupling).imag / w
            total += (high - low) * weight * real_sigma / u**2
    return 2 * total / np.pi


phonon_result = {}
for coupling in (0.5, 1.0):
    z = 0.5 + 0.3j

    def integrand(x):
        return coupling * z / (z**2 - (x + 1)**2)

    direct = (quad(lambda x: integrand(x).real, 0, np.inf)[0]
              + 1j * quad(lambda x: integrand(x).imag, 0, np.inf)[0])
    assert abs(direct - phonon_sigma(z, coupling)) < 1e-7

    # Overlap of two spectral functions, integrated over band energy.
    e1, e2 = -1.5, 1.5
    s1, s2 = phonon_sigma(e1, coupling), phonon_sigma(e2, coupling)

    def overlap(x):
        a1 = -(1 / (e1 - x - s1)).imag / np.pi
        a2 = -(1 / (e2 - x - s2)).imag / np.pi
        return a1 * a2

    direct = quad(overlap, -np.inf, np.inf, limit=200)[0]
    formula = -(1 / (e2 - e1 - s2 + np.conj(s1))).imag / np.pi
    assert abs(direct - formula) < 1e-6

    slope = (phonon_sigma(1e-4, coupling)
             - phonon_sigma(-1e-4, coupling)).real / 2e-4
    phonon_mass = 1 - slope
    low = response(0.01, coupling).real
    high = response(1000.0, coupling).real
    side = sideband_fraction(coupling)
    assert abs(phonon_mass - (1 + coupling)) < 1e-6
    assert abs(low - 1 / phonon_mass) < 1e-4
    assert abs(response(0.9, coupling).imag) < 1e-8
    assert abs(high - 1) < 0.02
    assert abs(side - coupling / (1 + coupling)) < 2e-3
    assert abs(low + side - 1) < 2e-3
    phonon_result[coupling] = (phonon_mass, low, high, side)

# ---------- Printed results ----------
print("3D LIQUID (Hartree atomic units, m = k_F = 1)")
for v, rad in SHELLS:
    print(f"shell strength {v:.1f} hartree bohr^3, radius {rad:.1f} bohr")
print(f"density n = {density:.6f} bohr^-3")
print(f"Fermi velocity v* = {velocity:.5f} a.u.")
print(f"m*/m = {mass:.5f} (dimensionless)")
print(f"F0 = {F[0]:.5f}, F1 = {F[1]:.5f} (dimensionless)")
print(f"1+F1/3 = {1 + F[1]/3:.5f} (dimensionless)")
print(f"m*/(1+F1/3) = {mass/(1 + F[1]/3):.6f} m")
print(f"smallest 1+Fl/(2l+1), l=0..8: {min(stability):.4f}")
print(f"boost shift Q = {shift:.3f} bohr^-1")
print(f"quasiparticle boost cost = {quasi_cost:.5f} of n Q^2/(2m)")
print(f"backflow boost cost = {backflow_cost:.5f} of n Q^2/(2m)")
print(f"D with backflow = {drude:.6f} a.u.")
print(f"D without backflow = {drude_naive:.6f} a.u.")
print(f"equivalent plasma energy, correct = {plasma:.3f} eV")
print(f"equivalent plasma energy, naive = {plasma_naive:.3f} eV")
print("RING (Hartree atomic units)")
print(f"N = {PARTICLES}, length = {LENGTH:.1f} bohr, wells = {WELLS}")
print(f"repulsion = {REPULSION:.1f} hartree, range = {RANGE:.1f} bohr")
print(f"lattice cosine amplitude = {LATTICE:.1f} hartree")
for name, (energy, kept, lost) in ring_result.items():
    print(f"{name}: E0 = {energy:.5f} hartree")
    print(f"  Drude fraction = {kept:.5f}, lost fraction = {lost:.5f}")
print("PHONONS (frequencies in omega0, weights as fractions)")
for coupling, (pm, low, high, side) in phonon_result.items():
    print(f"lambda = {coupling:.1f}: m*/m = {pm:.5f}")
    print(f"  m*omega*sigma2/n, bare m, at 0.01 omega0 = {low:.5f}")
    print(f"  same quantity at 1000 omega0 = {high:.5f}")
    print(f"  sideband fraction = {side:.5f}")
    print(f"  low-frequency Drude + sideband = {low + side:.5f}")
print("PASS")
```

It prints:

```
3D LIQUID (Hartree atomic units, m = k_F = 1)
shell strength -50.0 hartree bohr^3, radius 2.0 bohr
shell strength 50.0 hartree bohr^3, radius 4.5 bohr
density n = 0.016887 bohr^-3
Fermi velocity v* = 0.51982 a.u.
m*/m = 1.92376 (dimensionless)
F0 = 0.77732, F1 = 2.77128 (dimensionless)
1+F1/3 = 1.92376 (dimensionless)
m*/(1+F1/3) = 1.000000 m
smallest 1+Fl/(2l+1), l=0..8: 0.7332
boost shift Q = 0.010 bohr^-1
quasiparticle boost cost = 0.51983 of n Q^2/(2m)
backflow boost cost = 0.48017 of n Q^2/(2m)
D with backflow = 0.053052 a.u.
D without backflow = 0.027577 a.u.
equivalent plasma energy, correct = 12.535 eV
equivalent plasma energy, naive = 9.038 eV
RING (Hartree atomic units)
N = 3, length = 10.0 bohr, wells = 5
repulsion = 4.0 hartree, range = 1.0 bohr
lattice cosine amplitude = 2.0 hartree
free, no lattice: E0 = 0.39478 hartree
  Drude fraction = 1.00000, lost fraction = 0.00000
interacting, no lattice: E0 = 1.01231 hartree
  Drude fraction = 1.00000, lost fraction = 0.00000
free, lattice: E0 = -0.85844 hartree
  Drude fraction = 0.59507, lost fraction = 0.40493
interacting, lattice: E0 = -0.20255 hartree
  Drude fraction = 0.61777, lost fraction = 0.38223
PHONONS (frequencies in omega0, weights as fractions)
lambda = 0.5: m*/m = 1.50000
  m*omega*sigma2/n, bare m, at 0.01 omega0 = 0.66666
  same quantity at 1000 omega0 = 0.99999
  sideband fraction = 0.33333
  low-frequency Drude + sideband = 1.00000
lambda = 1.0: m*/m = 2.00000
  m*omega*sigma2/n, bare m, at 0.01 omega0 = 0.50000
  same quantity at 1000 omega0 = 0.99997
  sideband fraction = 0.50000
  low-frequency Drude + sideband = 1.00000
PASS
```
